# Why a Cell with Zero Madelung Constant Still Leaves an Energy Error: verification in Python

```python
"""
Result under test (Hartree atomic units):
a rigid spherical ion, repeated in a tetragonal vacuum cell (a, a, c) with a
uniform neutralizing background and zero average potential, has the energy error
    E_periodic - E_isolated = q^2 xi / 2 + 2 pi q Q / (3 V),
so the second term survives in a cell whose shape makes xi vanish.
q  : total charge;  Q : integral of r^2 times the charge density
V  : a*a*c;  xi : potential at a unit point charge due to its images and the
background;  Madelung constant alpha = -a*xi
M  : matrix of the quadratic part r.M.r of that potential near the site
"""
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import erf, erfc
from pyscf import gto, dft

PI = np.pi
HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def lattice_vectors(step_xy, step_z, cutoff):
    """All nonzero vectors of a tetragonal lattice up to a length."""
    nxy, nz = int(cutoff / step_xy) + 1, int(cutoff / step_z) + 1
    xy = step_xy * np.arange(-nxy, nxy + 1)
    z = step_z * np.arange(-nz, nz + 1)
    x3, y3, z3 = np.meshgrid(xy, xy, z, indexing="ij", sparse=True)
    norm2 = x3**2 + y3**2 + z3**2
    ix, iy, iz = np.nonzero((norm2 > 1e-20) & (norm2 <= cutoff**2))
    return np.column_stack((xy[ix], xy[iy], z[iz]))


def image_potential(point, a, c):
    """Ewald potential of images and background of a unit charge at 0."""
    volume = a * a * c
    eta = np.sqrt(PI) / volume**(1 / 3)
    point = np.asarray(point, float)
    dist = np.linalg.norm(lattice_vectors(a, c, 6.5 / eta) - point, axis=1)
    waves = lattice_vectors(2 * PI / a, 2 * PI / c, 13 * eta)
    g2 = np.sum(waves**2, axis=1)
    recip = np.sum(np.exp(-g2 / (4 * eta**2)) / g2 * np.cos(waves @ point))
    s = np.linalg.norm(point)
    own = erf(eta * s) / s if s > 0 else 2 * eta / np.sqrt(PI)
    return (np.sum(erfc(eta * dist) / dist) + 4 * PI / volume * recip
            - own - PI / (eta**2 * volume))


def xi_of(a, c):
    return image_potential((0, 0, 0), a, c)


# ---------- cell shapes with vanishing Madelung constant ----------
scan = np.geomspace(0.2, 8, 60)
signs = np.sign([xi_of(1.0, t) for t in scan])
assert np.count_nonzero(np.diff(signs)) == 2
tall = brentq(lambda t: xi_of(1.0, t), 2, 6, xtol=1e-13)
flat = brentq(lambda t: xi_of(1.0, t), 0.2, 0.9, xtol=1e-13)
half = mp.mpf(1) / 2
beta_half = (mp.zeta(half, mp.mpf(1) / 4) - mp.zeta(half, mp.mpf(3) / 4)) / 2
layer_constant = float(4 * mp.zeta(half) * beta_half)
tall_closed = -3 * layer_constant / PI
assert abs(tall - tall_closed) < 1e-8
for t in (3.0, 5.0):
    assert abs(xi_of(1.0, t) - layer_constant - PI * t / 3) < 1e-6

print(f"cubic Madelung constant alpha: {-xi_of(1.0, 1.0):.6f}")
print(f"c/a with alpha = 0, tall cell: {tall:.8f}")
print(f"same, layer closed form: {tall_closed:.8f}")
print(f"c/a with alpha = 0, flat cell: {flat:.8f}")
print(f"square-layer constant: {layer_constant:.6f}")


# ---------- curvature: its trace does not depend on shape ----------
def curvature(ratio, h=1e-3):
    """Diagonal of M for a = 1, from differences at two step lengths.

    The combination cancels the fourth-order part of the potential, which
    is large where the images are close.
    """
    centre = xi_of(1.0, ratio)

    def along(axis):
        near = image_potential(h * axis, 1.0, ratio) - centre
        far = image_potential(2 * h * axis, 1.0, ratio) - centre
        return (16 * near - far) / (12 * h**2)

    mxx = along(np.array([1.0, 0.0, 0.0]))
    mzz = along(np.array([0.0, 0.0, 1.0]))
    return np.array([mxx, mxx, mzz])


for t in (flat, 1.0, 2.0, tall):
    assert abs(curvature(t).sum() * t / (2 * PI) - 1) < 1e-6
m_tall = curvature(tall)
print(f"tall cell, a^3 M_xx: {m_tall[0]:.5f}")
print(f"tall cell, a^3 M_zz: {m_tall[2]:.5f}")
print(f"tall cell, V tr M / (2 pi): {m_tall.sum() * tall / (2 * PI):.6f}")


# ---------- Gaussian ions, q = 1, a = 1 ----------
def gaussian_error(ratio, sx, sz):
    """Periodic minus isolated energy from the full reciprocal sum."""
    g = lattice_vectors(2 * PI, 2 * PI / ratio, 6.2 / min(sx, sz))
    gp2, gz2 = g[:, 0]**2 + g[:, 1]**2, g[:, 2]**2
    periodic = 2 * PI / ratio * np.sum(
        np.exp(-sx**2 * gp2 - sz**2 * gz2) / (gp2 + gz2))
    shape = (sx / sz)**2
    integral = quad(lambda u: 1 / ((1 + 4 * shape * u * u)
                                   * np.sqrt(1 + 4 * u * u)),
                    0, np.inf, epsabs=1e-13, epsrel=1e-12)[0]
    return periodic - integral / (sz * np.sqrt(PI))


for t in (flat, 1.0, tall):
    for sigma in (0.05, 0.2):
        dist = np.linalg.norm(lattice_vectors(1.0, t, 14 * sigma + 1), axis=1)
        penetration = -0.5 * np.sum(erfc(dist / (2 * sigma)) / dist)
        radial_term = 2 * PI * (3 * sigma**2) / (3 * t)
        expected = xi_of(1.0, t) / 2 + radial_term + penetration
        assert abs(gaussian_error(t, sigma, sigma) - expected) < 1e-9
        if t == tall:
            print(f"Gaussian sigma/a={sigma}: penetration/(Q term) = "
                  f"{penetration / radial_term:.2e}")

sx, sz = 0.02, 0.03
oblong = gaussian_error(tall, sx, sz)
second_moments = np.array([sx**2, sx**2, sz**2])
tensor_term = m_tall @ second_moments
trace_term = 2 * PI * second_moments.sum() / (3 * tall)
assert abs(oblong / tensor_term - 1) < 0.01
assert abs(oblong / trace_term - 1) > 0.2
print(f"oblong Gaussian widths / a: {sx} (x, y), {sz} (z)")
print(f"oblong error, direct (q^2/a): {oblong:.6e}")
print(f"oblong error, q tr(M Q2) (q^2/a): {tensor_term:.6e}")
print(f"oblong, 2 pi q Q/(3V) alone (q^2/a): {trace_term:.6e}")


# ---------- free Si2+ ion, PBE, all electrons ----------
def silicon_ion(ratio):
    shells = []
    for l, low, high in ((0, 0.04, 4e5), (1, 0.04, 5e2), (2, 0.06, 6.0)):
        count = int(np.ceil(np.log(high / low) / np.log(ratio)))
        shells += [[l, [float(low * ratio**k), 1.0]] for k in range(count)]
    return gto.M(atom="Si 0 0 0", charge=2, spin=0, basis={"Si": shells},
                 verbose=0)


def solve(mol, mesh, extra=None, guess=None):
    mf = dft.RKS(mol)
    mf.xc = "PBE"
    mf.grids.atom_grid = {"Si": mesh}
    mf.grids.prune = None
    mf.small_rho_cutoff = 0
    mf.conv_tol = 1e-11
    mf.max_cycle = 80
    if extra is not None:
        core = mf.get_hcore() + extra
        mf.get_hcore = lambda *args: core
    energy = mf.kernel(dm0=guess)
    assert mf.converged
    return energy, np.asarray(mf.make_rdm1())


def squares(mol):
    """Matrices of x^2, y^2, z^2."""
    return mol.intor("int1e_rr")[[0, 4, 8]]


def relaxed_error(mol, mesh, m_diag, free_energy, free_dm):
    """Self-consistent energy change in the quadratic cell potential."""
    extra = -q * np.einsum("k,kij->ij", m_diag, squares(mol))
    return solve(mol, mesh, extra, free_dm)[0] - free_energy


q, nuclear = 2.0, 14.0
mesh = (70, 194)
ion = silicon_ion(2.5)
e_free, dm_free = solve(ion, mesh)
moments = -np.einsum("kij,ji->k", squares(ion), dm_free)
Q = moments.sum()
assert np.ptp(moments) < 1e-5

fine_mesh = (90, 302)
fine_ion = silicon_ion(2.1)
e_fine, dm_fine = solve(fine_ion, fine_mesh)
Q_fine = -np.einsum("kij,ji->", squares(fine_ion), dm_fine)
assert abs(Q_fine / Q - 1) < 2e-3
print(f"Si2+ charge q: {q:.0f} e")
print(f"Si2+ Q: {Q:.5f} e bohr^2")
print(f"shift of Q, finer basis and mesh: {Q_fine - Q:.1e} e bohr^2")

# Form factor of the electrons from the radial density.
u = np.linspace(np.log(1e-5), np.log(30.0), 1500)
r = np.exp(u)


def density_along(direction):
    ao = ion.eval_gto("GTOval_sph", r[:, None] * np.asarray(direction))
    return np.einsum("gi,gi->g", ao @ dm_free, ao)


n_r = density_along((0.0, 0.0, 1.0))
n_diag = density_along(np.ones(3) / np.sqrt(3))
assert np.max(np.abs(n_r - n_diag) * r**2) < 1e-5
weight = 4 * PI * n_r * r**3 * (u[1] - u[0])
assert abs(weight.sum() - (nuclear - q)) < 1e-6


def trapezoid_sum(values, step):
    return step * (values.sum() - (values[0] + values[-1]) / 2)


def direct_image_terms(a, c):
    """Energy error and site-potential shift from the damped wave sum.

    The short-range remainder of the images is negligible for this damping.
    """
    volume, eta = a * a * c, 10 / min(a, c)
    k = np.linspace(0, 12.5 * eta, 1500)
    step = k[1] - k[0]
    rho_k = nuclear - np.sinc(np.outer(k, r) / PI) @ weight
    damp_k = np.exp(-k**2 / (4 * eta**2))
    g = np.linalg.norm(lattice_vectors(2 * PI / a, 2 * PI / c, 12 * eta),
                       axis=1)
    rho_g = CubicSpline(k, rho_k)(g)
    kernel = np.exp(-g**2 / (4 * eta**2)) / g**2
    energy = (2 * PI / volume * np.sum(kernel * rho_g**2)
              - trapezoid_sum(damp_k * rho_k**2, step) / PI
              - PI * q**2 / (2 * eta**2 * volume))
    site = (4 * PI / volume * np.sum(kernel * rho_g)
            - 2 * trapezoid_sum(damp_k * rho_k, step) / PI
            - PI * q / (eta**2 * volume))
    return energy, site


relaxation = {}
for a in (12.0, 16.0, 20.0):
    c = tall * a
    volume = a * a * c
    formula = 2 * PI * q * Q / (3 * volume)
    direct, site = direct_image_terms(a, c)
    assert abs(direct / formula - 1) < 2e-4
    assert abs(site / (2 * PI * Q / (3 * volume)) - 1) < 2e-4
    total = relaxed_error(ion, mesh, m_tall / a**3, e_free, dm_free)
    relaxation[a] = total - formula
    assert relaxation[a] < 0
    print(f"a = {a:.0f} bohr, c = {c:.4f} bohr, V = {volume:.1f} bohr^3")
    print(f"  2 pi q Q/(3V): {formula:.7f} Ha = {formula*HARTREE_EV:.4f} eV")
    print(f"  direct image energy: {direct:.7f} Ha")
    print(f"  site-potential shift: {site:.7f} Ha/e")
    print(f"  relaxation energy: {relaxation[a]:.3e} Ha")

scaling = relaxation[16.0] / relaxation[20.0]
assert abs(scaling / (20 / 16)**6 - 1) < 0.05
print(f"relaxation ratio, a = 16 to 20: {scaling:.3f}")
print(f"ratio expected from V^-2: {(20 / 16)**6:.3f}")

a = 16.0
volume = a**3 * tall
formula = 2 * PI * q * Q / (3 * volume)
fine_total = relaxed_error(fine_ion, fine_mesh, m_tall / a**3, e_fine, dm_fine)
fine_relaxation = fine_total - 2 * PI * q * Q_fine / (3 * volume)
assert abs(fine_relaxation / relaxation[a] - 1) < 0.05
print(f"shift of relaxation, finer, a = 16: "
      f"{fine_relaxation - relaxation[a]:.1e} Ha")

# A cube of the same volume: other Madelung term, same Q term.
edge = volume**(1 / 3)
cube_direct, _ = direct_image_terms(edge, edge)
cube_madelung = q**2 * xi_of(edge, edge) / 2
assert abs((cube_direct - cube_madelung) / formula - 1) < 2e-4
cube_m = np.full(3, 2 * PI / (3 * volume))
cube_relax = relaxed_error(ion, mesh, cube_m, e_free, dm_free) - formula
assert abs(cube_relax) < abs(relaxation[a])
print(f"cube of equal volume (a = 16 case), edge: {edge:.4f} bohr")
print(f"  Madelung term: {cube_madelung:.7f} Ha")
print(f"  direct minus Madelung: {cube_direct - cube_madelung:.7f} Ha")
print(f"  relaxation energy: {cube_relax:.3e} Ha")

rounded = round(tall, 2)
leftover = q**2 * xi_of(a, rounded * a) / 2
slope_estimate = q**2 * PI * (rounded - tall) / (6 * a)
assert abs(leftover / slope_estimate - 1) < 1e-3
print(f"Madelung term left at c/a = {rounded}, a = 16: {leftover:.3e} Ha")

print("no test failed")
```

Output:

```
cubic Madelung constant alpha: 2.837297
c/a with alpha = 0, tall cell: 3.72447865
same, layer closed form: 3.72447865
c/a with alpha = 0, flat cell: 0.24015651
square-layer constant: -3.900265
tall cell, a^3 M_xx: 2.25841
tall cell, a^3 M_zz: -2.82981
tall cell, V tr M / (2 pi): 1.000000
Gaussian sigma/a=0.05: penetration/(Q term) = -9.90e-43
Gaussian sigma/a=0.2: penetration/(Q term) = -1.21e-02
oblong Gaussian widths / a: 0.02 (x, y), 0.03 (z)
oblong error, direct (q^2/a): -7.372549e-04
oblong error, q tr(M Q2) (q^2/a): -7.401079e-04
oblong, 2 pi q Q/(3V) alone (q^2/a): 9.559651e-04
Si2+ charge q: 2 e
Si2+ Q: -11.75261 e bohr^2
shift of Q, finer basis and mesh: 3.5e-03 e bohr^2
a = 12 bohr, c = 44.6937 bohr, V = 6435.9 bohr^3
  2 pi q Q/(3V): -0.0076492 Ha = -0.2081 eV
  direct image energy: -0.0076492 Ha
  site-potential shift: -0.0038246 Ha/e
  relaxation energy: -2.961e-04 Ha
a = 16 bohr, c = 59.5917 bohr, V = 15255.5 bohr^3
  2 pi q Q/(3V): -0.0032270 Ha = -0.0878 eV
  direct image energy: -0.0032270 Ha
  site-potential shift: -0.0016135 Ha/e
  relaxation energy: -5.268e-05 Ha
a = 20 bohr, c = 74.4896 bohr, V = 29795.8 bohr^3
  2 pi q Q/(3V): -0.0016522 Ha = -0.0450 eV
  direct image energy: -0.0016522 Ha
  site-potential shift: -0.0008261 Ha/e
  relaxation energy: -1.381e-05 Ha
relaxation ratio, a = 16 to 20: 3.815
ratio expected from V^-2: 3.815
shift of relaxation, finer, a = 16: 2.7e-08 Ha
cube of equal volume (a = 16 case), edge: 24.8013 bohr
  Madelung term: -0.2288020 Ha
  direct minus Madelung: -0.0032270 Ha
  relaxation energy: -2.049e-06 Ha
Madelung term left at c/a = 3.72, a = 16: -5.863e-04 Ha
no test failed
```
